\section*{What a short stress test says about saturation shift and time constant}

\section{The claim}

\textbf{Q.} I want to predict the threshold drift of an amorphous In-Ga-Zn-O transistor under positive gate bias in the dark. My model is the stretched exponential
\begin{equation}
s(t)=A\left[1-e^{-(t/T)^b}\right],\qquad A,T>0,\quad 0<b<1,
\label{model}
\end{equation}
where $s$ is the shift of the threshold voltage from its initial value. To try the method, I simulated a device with $A=10$ V, $T=10^7$ s and $b=0.4$. I took 31 readings between 10 s and $10^4$ s, ten per decade, and added independent Gaussian noise of 5 mV to each. A fit with $A=10$ V returns $T=9.8\times10^6$ s and $b=0.402$, with $R^2=0.9994$. So a stress of under three hours measures both the saturation shift and the time constant.

\textbf{A.} Was $A$ free in that fit?

\textbf{Q.} No, I held it at 10 V. But the curve passes through the readings with an rms residual of 4.0 mV. A wrong $A$ would surely have spoiled that.

\textbf{A.} Hold $A$ at other values and fit the same readings again, with $T$ and $b$ free.

\textbf{Q.} Here are the results. The last row is the limit $A\to\infty$. I also list $C=A/T^b$, with time in seconds.

\begin{center}
\begin{tabular}{cccccc}
$A$ (V) & $T$ (s) & $b$ & $C$ (V/s$^b$) & rms (mV) & $R^2$\\
5 & $1.5\times10^6$ & 0.409 & 0.0150 & 4.09 & 0.9994\\
10 & $9.8\times10^6$ & 0.402 & 0.0154 & 3.98 & 0.9994\\
20 & $6.1\times10^7$ & 0.399 & 0.0156 & 3.96 & 0.9994\\
$\infty$ & $\infty$ & 0.396 & 0.0159 & 3.97 & 0.9994
\end{tabular}
\end{center}

They are all excellent. Between 5 V and 20 V, $T$ changes by a factor of forty, while $C$ and $b$ move by a few per cent.

\textbf{A.} Your first fit recovered $T$ because you had supplied $A$. The change in misfit is also small in the proper statistical measure. The sum of squared residuals divided by the noise variance differs between the 5 V and 20 V rows by
\begin{equation}
\frac{31\,(4.085^2-3.963^2)}{5^2}\simeq1.2 ,
\end{equation}
which is no ground for rejecting either. $R^2$ compares the residuals with the spread of the readings themselves. It says that the curve follows the data, not that other parameter values would fail to do so.

\section{Where the saturation shift enters}

\textbf{Q.} How can an infinite saturation shift fit at all?

\textbf{A.} Write the model in parameters that suit short data. Let $q=1/A$ and $g(t)=Ct^b$. Since $C=A/T^b$,
\begin{equation}
\left(\frac tT\right)^b=\frac{Ct^b}{A}=qg,
\qquad
s=\frac{1-e^{-qg}}{q}.
\label{qform}
\end{equation}
Expanding the exponential gives
\begin{equation}
s=g-\frac{q g^2}{2}+\frac{q^2g^3}{6}-\cdots .
\label{series}
\end{equation}
At $q=0$ this is the power law $s=g$, an ordinary member of the family. The saturation shift first appears in the second term.

The size of the departure can be bounded without truncating a series. For $w\ge0$ we have $1-w\le e^{-w}\le1$. Integrating from 0 to $w$ gives $w-w^2/2\le1-e^{-w}\le w$. Setting $w=qg$ and dividing by $q$,
\begin{equation}
0\le Ct^b-s(t)\le\frac{C^2t^{2b}}{2A}.
\label{bound}
\end{equation}

Now let $t_m$ be the time of the last reading, and define
\begin{equation}
x=\left(\frac{t_m}{T}\right)^b,\qquad D=Ct_m^b=Ax .
\end{equation}
$D$ is the power-law shift at the end of the stress. For your device $x=(10^{-3})^{0.4}=0.063$ and $D=0.631$ V. The bound at $t_m$ is $Ax^2/2\simeq20$ mV, and the actual departure is 19.5 mV.

\textbf{Q.} That is four times my noise. I should be able to see it.

\textbf{A.} You would see it if $C$ and $b$ were known beforehand. They are fitted to the same readings, and they can bend the power law to imitate most of the departure. What counts is the part they cannot imitate.

\section{What a refit cannot absorb}

\textbf{Q.} Can that part be calculated?

\textbf{A.} Yes, to leading order in $x$. Use $\ln D$, $b$ and $q$ as parameters, and put $z=b\ln(t/t_m)$, so that $g=De^z$ and $z\le0$. The sensitivities of $s$ are
\begin{align}
\frac{\partial s}{\partial\ln D}&\simeq De^z,\\
\frac{\partial s}{\partial b}&\simeq g\ln\frac{t}{t_m}=\frac Db\,ze^z,\\
\frac{\partial s}{\partial q}&\simeq-\frac{g^2}{2}=-\frac{D^2}{2}e^{2z}.
\end{align}
Let there be $n$ readings per unit of $\ln t$. Because $d\ln t=dz/b$, a sum over many closely spaced readings becomes $(n/b)\int dz$. I take the window to be wide, so that the lower limit may be moved to $-\infty$. All the integrals follow from
\begin{equation}
\int_{-\infty}^0 z^k e^{az}\,dz=\frac{(-1)^k k!}{a^{k+1}},\qquad a>0 .
\end{equation}
Writing $\langle u,v\rangle=\int_{-\infty}^0uv\,dz$, we find
\begin{align}
\langle e^z,e^z\rangle&=\tfrac12, &
\langle e^z,ze^z\rangle&=-\tfrac14, &
\langle ze^z,ze^z\rangle&=\tfrac14,\nonumber\\
\langle e^{2z},e^z\rangle&=\tfrac13, &
\langle e^{2z},ze^z\rangle&=-\tfrac19, &
\langle e^{2z},e^{2z}\rangle&=\tfrac14 .
\label{products}
\end{align}

The best imitation of $e^{2z}$ by the other two functions is $\alpha e^z+\beta ze^z$, with a remainder orthogonal to both:
\begin{equation}
\frac\alpha2-\frac\beta4=\frac13,\qquad
-\frac\alpha4+\frac\beta4=-\frac19 .
\end{equation}
Adding the equations gives $\alpha/4=2/9$, so $\alpha=8/9$. The second then gives $\beta=\alpha-4/9=4/9$. The squared norm of the remainder is
\begin{equation}
\frac14-\left(\frac\alpha3-\frac\beta9\right)
=\frac14-\frac{20}{81}=\frac1{324}.
\label{remainder}
\end{equation}
The norm falls from $1/2$ to $1/18$. Only one ninth of the curvature signal survives the refit.

\textbf{Q.} So the useful signal is much smaller than 20 mV.

\textbf{A.} Fit a pure power law to your noise-free curve and the rms misfit is 0.59 mV, against 5 mV of noise. The same calculation shows where the curvature has gone. Since $qD^2=Dx$, equation \eqref{series} gives
\begin{align}
s&\simeq De^z-\frac{Dx}{2}e^{2z}\nonumber\\
&\to D\left[\left(1-\frac{4x}{9}\right)e^z-\frac{2x}{9}ze^z\right],
\end{align}
where the arrow replaces $e^{2z}$ by its best imitation. A power law with amplitude $D(1-\delta)$ and exponent $b(1-\epsilon)$ is, to first order, $De^z(1-\delta-\epsilon z)$. Hence $\delta=4x/9$ and $\epsilon=2x/9$. For your device the exponent should fall from 0.400 to about 0.394, and the fit gives 0.394. The saturation is disguised as a slightly smaller exponent.

\section{The errors of the parameters}

\textbf{Q.} What error does this imply for $A$?

\textbf{A.} In a linear least-squares fit, the estimate of one parameter uses only the part $r$ of its sensitivity that is orthogonal to the others. The noise vector $\eta$ shifts the estimate by $r\cdot\eta/(r\cdot r)$. For independent noise of standard deviation $\sigma$, the standard error is therefore $\sigma/|r|$. For $q$, equation \eqref{remainder} gives
\begin{equation}
|r|=\frac{D^2}{2}\sqrt{\frac nb}\,\frac1{18},
\qquad
\delta q=\frac{36\sigma}{D^2}\sqrt{\frac bn}.
\end{equation}
Multiply by $A$ and use $A/D=1/x$. To first order the relative errors of $q$ and $A$ are equal, so
\begin{equation}
\delta\ln A=\frac{36}{x}\,\frac{\sigma}{D}\sqrt{\frac bn}.
\label{errorA}
\end{equation}

For $b$, imitate $ze^z$ by $\alpha'e^z+\beta'e^{2z}$. The conditions are
\begin{equation}
\frac{\alpha'}2+\frac{\beta'}3=-\frac14,\qquad
\frac{\alpha'}3+\frac{\beta'}4=-\frac19,
\end{equation}
with solution $\alpha'=-11/6$, $\beta'=2$. The remainder has squared norm
\begin{equation}
\frac14-\left(\frac{11}{24}-\frac29\right)=\frac1{72}.
\end{equation}
For $D$, imitate $e^z$ by $\alpha''ze^z+\beta''e^{2z}$:
\begin{equation}
\frac{\alpha''}4-\frac{\beta''}9=-\frac14,\qquad
-\frac{\alpha''}9+\frac{\beta''}4=\frac13 .
\end{equation}
This gives $\alpha''=-33/65$ and $\beta''=72/65$, and the squared norm
\begin{equation}
\frac12-\left(\frac{33}{260}+\frac{96}{260}\right)=\frac1{260}.
\end{equation}
With the prefactors $D/b$ and $D$ of the two sensitivities,
\begin{equation}
\frac{\delta b}{b}=\frac\sigma D\sqrt{\frac{72b}{n}},\qquad
\delta\ln D=\frac\sigma D\sqrt{\frac{260b}{n}} .
\label{errorsCb}
\end{equation}
Let $x\to0$ with $D$, $\sigma$, $b$ and $n$ held fixed. The errors in \eqref{errorsCb} stay finite, while \eqref{errorA} diverges as $1/x$.

\textbf{Q.} I have $n=10/\ln10=4.34$, so $\sqrt{b/n}=0.303$, and $\sigma/D=0.0079$. Then
\begin{equation}
\delta\ln A\simeq\frac{36\times0.0079\times0.303}{0.063}\simeq1.4 .
\end{equation}
An error of 140 per cent!

\textbf{A.} For your actual 31 readings, derivatives of \eqref{model} give 1.47. The relative error of $b$ is 2.4 per cent, and the errors of $\ln D$ and $\ln C$ are 0.044 and 0.048. The time constant fares worse than $A$. From $\ln T=(\ln A-\ln C)/b$, the error of $\ln A$ alone contributes $1.47/0.4=3.7$, and the full result is 3.9. The errors of $\ln A$ and $\ln T$ have a correlation coefficient of 0.9999: the two quantities slide together along nearly constant $A/T^b$.

\textbf{Q.} Can I quote $\ln A$ with an error bar of 1.47?

\textbf{A.} That would misread a linear estimate outside its range. The fit is much closer to linear in $q$, so quote the fitted $q$ with its standard error, here about 0.15 V$^{-1}$. That error exceeds the true value, 0.10 V$^{-1}$, so an interval of one standard error about the true value contains zero. On noise-free readings from your device, the one-sided 95 per cent criterion, a rise of 2.71 in the scaled sum of squares, gives $A>3.1$ V. The power law costs only 0.43, so there is no upper limit. These are typical values; each noisy data set has its own.

I also repeated the noisy experiment 500 times, allowing $q$ to take either sign. The standard deviation of $q$, relative to its true value, was 1.53, close to the predicted 1.47. In 29 per cent of the sets the best $q$ was zero or negative, where the linear Gaussian estimate is about 25 per cent; a count over 500 sets scatters by about 2 percentage points. If such a set is fitted with $A$ restricted to positive values, and the misfit is nearly quadratic in $q$, the best allowed point is $q=0$, and $A$ runs off to infinity. That is the data's answer, not a failure of the fitting routine.

\section{How short is short?}

\textbf{Q.} Then the rule is simple. If $t_m\ll T$, the parameters $A$ and $T$ cannot be separated.

\textbf{A.} That goes too far the other way. The expansion parameter is $x=(t_m/T)^b$, and a small $b$ makes it much larger than $t_m/T$. The noise matters as well. Put $D=Ax$ into \eqref{errorA}:
\begin{equation}
\delta\ln A=\frac{36}{x^2}\,\frac\sigma A\sqrt{\frac bn}
\propto t_m^{-2b},
\label{duration}
\end{equation}
at fixed $A$, $T$, $b$, $\sigma$ and $n$. Extending your stress at ten readings per decade gives the errors below. The last column applies when the initial threshold is not known perfectly but is read once with the same 5 mV noise and fitted with the rest.

\begin{center}
\begin{tabular}{cccc}
$t_m/T$ & $x$ & $\delta\ln A$, initial known & initial fitted\\
0.001 & 0.063 & 1.47 & 2.10\\
0.01 & 0.158 & 0.21 & 0.31\\
0.1 & 0.398 & 0.030 & 0.041
\end{tabular}
\end{center}

\textbf{Q.} At one hundredth of $T$ I would know $A$ to about 20 per cent?

\textbf{A.} Yes, if the noise is independent and the model is exact. The condition for $A$ to be undetermined is that $\delta\ln A$ be of order one or larger. A short stress makes this likely but does not guarantee it. The error of $\ln T$ is about three times larger, so $T$ stays uncertain for longer: $\delta\ln T$ is 1.5 at $t_m/T=0.003$, where $\delta\ln A$ is 0.54, and still 0.59 at $t_m/T=0.01$. Reaching 0.21 by repetition instead, with the stress kept at $10^4$ s, would need about $(1.47/0.21)^2\simeq50$ times as many independent readings. At the opposite extreme, $t_m\gg T$, the plateau displays $A$ directly, and the small-$x$ formulas no longer apply.

\section{Errors that do not average out}

\textbf{Q.} Could I use a quieter instrument and keep the short stress?

\textbf{A.} Statistically, yes. But you would then be interpreting a remainder with an rms of only 0.59 mV, and any smooth disturbance that a refit of the power law cannot absorb competes with it. Consider temperature. Suppose $1/T$ is thermally activated with energy $E_a=0.8$ eV, while $A$ and $b$ do not depend on temperature. Near $\Theta=300$ K the fractional change of the rate is $E_a/(k\Theta^2)\simeq0.10$ per kelvin. Equation \eqref{model} does not say how $s$ responds when $T$ changes during the stress, so a rule must be assumed. Take the simplest: all underlying rates scale by the same factor, and $t$ is replaced by the integral of the relative rate. If the device warms linearly by 1 K during the stress, this effective time at the end is longer by half of the 10 per cent, about 5 per cent. The shift then grows by about $b\times5$ per cent, or 2 per cent. The full calculation gives 12 mV at the last reading.

\textbf{Q.} That is comparable with the 19.5 mV of saturation curvature.

\textbf{A.} And it is harder for the power law to absorb. Without any noise, the fit to the warming device returns $q=-0.053$ V$^{-1}$, so no finite saturation shift at all. Cooling by 1 K gives $q=0.242$ V$^{-1}$, or $A\simeq4.1$ V. The true value is 10 V in both cases. The size of the effect depends on the assumed rule. The rate form $ds/dt=(A-s)\,b\,t^{b-1}/T^b$ gives the same curve at constant $T$, but for a 1 K drift it changes the last reading by only 7 mV, and the fit returns $A\simeq70$ V on warming and $A\simeq5.5$ V on cooling.

\textbf{Q.} Suppose the temperature is perfectly stable. Would a finite fitted $A$ then be the saturation shift?

\textbf{A.} Only if the saturation follows \eqref{model}. Take 20 V on the gate and an initial threshold of 1 V, so that the overdrive is $V=19$ V. Suppose the drift is a power law whose prefactor is proportional to the remaining overdrive:
\begin{equation}
s=\frac{V-s}{V}\,g
\;\Rightarrow\;
s\left(1+\frac gV\right)=g
\;\Rightarrow\;
s=\frac{g}{1+g/V}.
\end{equation}
This shift tends to 19 V at long times. At short times $s\simeq g-g^2/V$. Matching it to $g-g^2/(2A)$ gives an apparent $A=V/2=9.5$ V. The fit to noise-free readings of this law, with your $C$ and $b$, gives 9.7 V. Short data measure an initial curvature, and the chosen formula turns that curvature into a saturation value.

\textbf{Q.} How close is my simulated device to a real one?

\textbf{A.} Its parameters are rough values for an amorphous In-Ga-Zn-O transistor near room temperature; $T$ in particular can differ by orders of magnitude between processes. A device that drifts less than your 0.6 V in $10^4$ s has a larger $\sigma/D$, and by \eqref{errorA} a less certain $A$ at the same $x$, $b$ and $n$. On 100 nm of SiO$_2$, 20 V gives 2 MV/cm, well below a rough breakdown field of 10 MV/cm, and the estimated Fowler-Nordheim charge is negligible. A timing error of 1 s at the first reading alone costs 1.5 mV. The same offset in every reading is more serious: without noise, it moves the fitted $A$ from 10 V to about 21 V if the readings are taken later than recorded, and to about 7 V if earlier. Constant temperature and the form of saturation also matter: depending on the rule assumed for a changing $T$, 1 K of cooling moves the fitted $A$ from 10 V to between 4 and 5.5 V, and 1 K of warming moves it to about 70 V or to no finite value, and the overdrive law reports half the true saturation. Recovery while the bias is interrupted for a reading is not modelled.

For stress under negative bias and illumination, $s$ can stand for the magnitude of the negative shift. Where \eqref{model} describes it, the algebra is unchanged. If the rate depends on light intensity, a drifting lamp acts as the drifting temperature does here.

\section{What to report}

\textbf{Q.} My purpose was a ten-year prediction. What do my four fits say?

\textbf{A.} With $A$ held at 5, 10, 20 V and infinity, they predict 5.0, 9.8, 17 and 37 V. They were indistinguishable over the measured three decades. The last value exceeds the 19 V overdrive, so if the drift needs charge in the channel, the power law must fail before then. That is a physical argument for an upper limit, and a useful one, but it did not come from the fit.

\textbf{Q.} So from the short stress I should report the shift at a stated time, the exponent, and a lower limit on $A$.

\textbf{A.} Yes, together with the span of predictions that the allowed values of $A$ produce. To narrow that span, increase $x$. A longer stress does so directly. A hotter stress does so by shortening $T$, but its $A$ carries over to the temperature of use only if $A$ is independent of temperature, which needs its own measurement. Before trusting any fitted $A$, plot the misfit against $1/A$, including $1/A=0$. If the misfit there is not significantly above its minimum, the data have not found the saturation. The numerical output below lists the main values used in this exchange.

\section*{Table of computed values}
\begin{verbatim}
true A = 10.0 V, T = 1.0e+07 s, b = 0.40
readings: 31, from 10 s to 10000 s
noise = 5.0 mV; n = 4.343 per unit ln t
C = A/T^b = 0.01585 V/s^b
x = (t_end/T)^b = 0.0631
power-law end shift = 0.6310 V; true = 0.6115 V
end departure from C t^b = 19.49 mV
inverse Gram diagonal = [260.  72. 324.]
error of ln A: wide-window law 1.37, numeric 1.47
error of ln T = 3.94; correlation lnA,lnT = 0.99989
relative error of b = 2.43 %
error of ln C = 0.0483; of ln s_end = 0.0435
500 noisy fits: spread of A_true/A_fit = 1.53
500 noisy fits: spread of b = 0.0102; predicted 0.0097
fits preferring 1/A <= 0: 29.2 %
noise-free power-law refit: b = 0.3938
  rms misfit = 0.591 mV
  chi-square excess = 0.433; one-sided 95% cut 2.706
typical 95% lower limit on A = 3.11 V; no upper limit
one noisy data set, A held fixed:
A=5 V: T=1.49e+06 s, b=0.4088, C=0.01495 V/s^b
  rms=4.085 mV, R2=0.99937, 10-year=5.00 V
A=10 V: T=9.77e+06 s, b=0.4023, C=0.01541 V/s^b
  rms=3.979 mV, R2=0.99940, 10-year=9.83 V
A=20 V: T=6.07e+07 s, b=0.3992, C=0.01563 V/s^b
  rms=3.963 mV, R2=0.99941, 10-year=17.10 V
A=inf V: T=inf s, b=0.3962, C=0.01585 V/s^b
  rms=3.968 mV, R2=0.99941, 10-year=36.91 V
error of ln A for longer stress (initial VT known / fitted):
t_end/T=0.001, x=0.063: 1.467 / 2.096
t_end/T=0.010, x=0.158: 0.205 / 0.306
t_end/T=0.100, x=0.398: 0.030 / 0.041
activation energy = 0.8 eV at 300 K
+1 K drift: end change 12.42 mV, fitted 1/A = -0.0527 1/V
-1 K drift: end change -12.03 mV, fitted 1/A = 0.2423 1/V
gate = 20 V, initial VT = 1 V, overdrive = 19 V
overdrive lost by end = 3.22 %
overdrive-law data: apparent A = 9.71 V
1 s timing error at first reading = 1.54 mV
oxide 100 nm: field 2.00 MV/cm; rough breakdown 10 MV/cm
log10(tunnel-charge shift in V) = -30.6
\end{verbatim}
